# Interface conditions and refraction of field lines

At a boundary without free surface charge between two dielectrics, the tangential electric field is continuous while its normal component changes by the ratio of the permittivities. This fixes both the bend of the field lines and the bound charge on the boundary.

## Premises and conventions

SI units are used, and $\varepsilon_1,\varepsilon_2$ denote relative permittivities.

1. **Geometry.** The interface is the plane $z=0$. Medium 1 fills $z<0$ and medium 2 fills $z>0$. The unit normal $\mathbf n=\hat{\mathbf z}$ points from medium 1 to medium 2. Normal components are $E_{1n}=\mathbf n\cdot\mathbf E_1$ and $E_{2n}=\mathbf n\cdot\mathbf E_2$, with their signs.
2. **Electrostatics.** For every closed loop and every closed surface,
$$\oint\mathbf E\cdot d\mathbf l=0,\qquad \oint\mathbf D\cdot d\mathbf A=Q_f,\qquad \mathbf D=\varepsilon_0\mathbf E+\mathbf P,$$
where $Q_f$ is the enclosed free charge and $d\mathbf A$ points outward.
3. **Regularity.** Near the interface the fields are bounded, and on each side they extend continuously up to $z=0$. The subscripts 1 and 2 on a field mean these limiting values. The free charge near the interface consists of a bounded volume density $\rho_f$ and a continuous surface density $\sigma_f$ on $z=0$.
4. **Material law**, used from Step 3 on. Each medium is linear, isotropic and homogeneous, so $\mathbf D_i=\varepsilon_0\varepsilon_i\mathbf E_i$ with a constant $\varepsilon_i>0$.

## Step 1: the normal component of D

Take a flat cylinder of radius $a$, with its axis along $\mathbf n$ and its end faces at $z=\pm h$. The outward normal is $+\mathbf n$ on the upper face and $-\mathbf n$ on the lower face. Gauss's law for $\mathbf D$ reads
$$\int_{z=h}\mathbf n\cdot\mathbf D\,dA-\int_{z=-h}\mathbf n\cdot\mathbf D\,dA+\Phi_{\rm side}
=\int_{z=0}\sigma_f\,dA+\int\rho_f\,dV .$$

The curved wall has area $4\pi ah$. If $|\mathbf D|\le M_D$ near the interface, then $|\Phi_{\rm side}|\le4\pi ahM_D$. If $|\rho_f|\le\rho_m$, the volume term is at most $2\pi a^2h\rho_m$ in magnitude. Both vanish as $h\to0$ at fixed $a$, which leaves
$$\int_{\rm disc}\left[\mathbf n\cdot(\mathbf D_2-\mathbf D_1)-\sigma_f\right]dA=0 .$$

The integrand is continuous. Dividing by $\pi a^2$ and letting $a\to0$ gives its value at the centre of the disc, which may be any point of the interface:
$$\boxed{\mathbf n\cdot(\mathbf D_2-\mathbf D_1)=\sigma_f}$$

## Step 2: the tangential component of E

Let $\mathbf t$ be any unit vector in the interface. Take a rectangle in the plane of $\mathbf t$ and $\mathbf n$, with two sides of length $\ell$ at $z=\pm h$. Traverse the upper side along $+\mathbf t$ and the lower side along $-\mathbf t$. The circulation condition is
$$\int_{z=h}\mathbf t\cdot\mathbf E\,dl-\int_{z=-h}\mathbf t\cdot\mathbf E\,dl+C_{\rm short}=0 .$$

The two short sides have total length $4h$. With $|\mathbf E|\le M_E$ near the interface, $|C_{\rm short}|\le4hM_E$, which vanishes as $h\to0$. Dividing what remains by $\ell$ and letting $\ell\to0$ gives
$$\mathbf t\cdot(\mathbf E_2-\mathbf E_1)=0 .$$

Since $\mathbf t$ was any direction in the plane, the whole tangential vector is continuous:
$$\boxed{\mathbf E_{1t}=\mathbf E_{2t}\equiv\mathbf E_t}$$

Steps 1 and 2 have not used the material law.

## Step 3: refraction without free surface charge

Now set $\sigma_f=0$ and use premise 4. Step 1 becomes
$$\varepsilon_1E_{1n}=\varepsilon_2E_{2n}.$$

Both permittivities are positive, so $E_{1n}$ and $E_{2n}$ have the same sign when they are nonzero. A field line therefore crosses the interface in one sense. The vectors $\mathbf E_1$ and $\mathbf E_2$ share the tangential part $\mathbf E_t$, so both lie in a plane that contains $\mathbf n$.

Let $\theta_i$ be the acute angle between the field line in medium $i$ and the line of the normal, with $0\le\theta_i<\pi/2$. For $E_{1n}\ne0$,
$$\tan\theta_1=\frac{|\mathbf E_t|}{|E_{1n}|},\qquad
\tan\theta_2=\frac{|\mathbf E_t|}{|E_{2n}|}.$$

If $\mathbf E_t\ne0$, division gives
$$\frac{\tan\theta_1}{\tan\theta_2}=\frac{|E_{2n}|}{|E_{1n}|},$$
and the normal condition turns the right-hand side into the permittivity ratio:
$$\boxed{\frac{\tan\theta_1}{\tan\theta_2}=\frac{\varepsilon_1}{\varepsilon_2}}$$

If $\mathbf E_t=0$, both angles are zero and the line goes straight through. The tangent increases with angle on this interval, so an oblique line makes the larger angle with the normal in the medium of larger permittivity. Because $\mathbf D_i$ is parallel to $\mathbf E_i$, lines of $\mathbf D$ bend by the same law.

The field strength follows from the two components. With $|\mathbf E_t|=E_1\sin\theta_1$ and $|E_{2n}|=(\varepsilon_1/\varepsilon_2)E_1\cos\theta_1$,
$$E_2=E_1\sqrt{\sin^2\theta_1+\left(\frac{\varepsilon_1}{\varepsilon_2}\right)^2\cos^2\theta_1}.$$

## Step 4: the bound surface charge

Bound charge is the source of $-\mathbf P$: for a closed surface, $\oint\mathbf P\cdot d\mathbf A=-Q_b$. In a homogeneous medium with $\mathbf P_i=\varepsilon_0(\varepsilon_i-1)\mathbf E_i$, the bound volume density is $-(1-1/\varepsilon_i)\rho_f$, which is bounded near the interface. The cylinder argument of Step 1 therefore applies to $\mathbf P$ and gives
$$\sigma_b=\mathbf n\cdot(\mathbf P_1-\mathbf P_2).$$

Insert $\mathbf P_i=\mathbf D_i-\varepsilon_0\mathbf E_i$ and the jump of $\mathbf D$:
$$\sigma_b=\varepsilon_0(E_{2n}-E_{1n})-\sigma_f .$$

For a general $\sigma_f$, Step 1 gives $E_{2n}=(\varepsilon_1E_{1n}+\sigma_f/\varepsilon_0)/\varepsilon_2$. Hence
$$\sigma_b=\varepsilon_0E_{1n}\left(\frac{\varepsilon_1}{\varepsilon_2}-1\right)-\sigma_f\left(1-\frac1{\varepsilon_2}\right).$$

Without free surface charge this reduces to
$$\boxed{\sigma_b=\varepsilon_0E_{1n}\left(\frac{\varepsilon_1}{\varepsilon_2}-1\right)}$$

For $\varepsilon_1>\varepsilon_2$ and a field pointing from medium 1 to medium 2, $\sigma_b$ is positive. This charge supplies the increase of the normal field across the interface.

## Step 5: a check with Coulomb's law

The bound charge can be checked in a nonuniform field. Let medium 2 be vacuum and write $\varepsilon$ for $\varepsilon_1$. Place a point charge $q$ at $z=d>0$ on the axis $s=0$, where $s$ is the distance from the $z$ axis. Define $R_\pm=\sqrt{s^2+(z\mp d)^2}$ and consider the potentials
$$\phi_1=\frac{q}{4\pi\varepsilon_0}\frac{2}{\varepsilon+1}\frac1{R_+}\quad(z<0),$$
$$\phi_2=\frac{q}{4\pi\varepsilon_0}\left[\frac1{R_+}-\frac{\varepsilon-1}{\varepsilon+1}\frac1{R_-}\right]\quad(z>0).$$

Both satisfy Laplace's equation in their own region, except at the charge $q$. At $z=0$ the distances $R_+$ and $R_-$ are equal, and
$$1-\frac{\varepsilon-1}{\varepsilon+1}=\frac2{\varepsilon+1},$$
so the potential and the tangential field are continuous. The derivatives of $1/R_+$ and $1/R_-$ with respect to $z$ are opposite there, and
$$1+\frac{\varepsilon-1}{\varepsilon+1}=\frac{2\varepsilon}{\varepsilon+1},$$
so the normal component of $\mathbf D$ is continuous too.

The normal field in medium 1 at the interface is
$$E_{1n}=-\frac{q}{4\pi\varepsilon_0}\frac2{\varepsilon+1}\frac{d}{(s^2+d^2)^{3/2}},$$
and the formula of Step 4 then predicts
$$\sigma_b(s)=-\frac{q}{2\pi}\frac{\varepsilon-1}{\varepsilon+1}\frac{d}{(s^2+d^2)^{3/2}} .$$

Now compute the field at the point $s=0$, $z=-d$ from the charges alone, as if they stood in vacuum. The medium has no free volume charge and hence no bound volume charge. If the half-space is closed by a distant hemisphere of radius $R$, the bound charge per area there is of order $1/R^2$. Its field at the chosen point is of order $1/R^2$ and vanishes as $R\to\infty$. What remains is $q$ and the sheet:
$$E_z=-\frac{q}{4\pi\varepsilon_0(2d)^2}-\frac1{4\pi\varepsilon_0}\int_0^\infty\frac{\sigma_b(s)\,d}{(s^2+d^2)^{3/2}}\,2\pi s\,ds .$$

The integral needed is
$$\int_0^\infty\frac{d^2s\,ds}{(s^2+d^2)^3}=\frac1{4d^2}.$$

Therefore
$$E_z=-\frac{q}{16\pi\varepsilon_0d^2}\left[1-\frac{\varepsilon-1}{\varepsilon+1}\right]
=-\frac{q}{16\pi\varepsilon_0d^2}\frac2{\varepsilon+1}.$$

This equals $-\partial\phi_1/\partial z$ at the same point. The sign and the factor of the bound charge thus agree with Coulomb's law.

## Numerical illustration: a SrTiO₃ face in vacuum

Let medium 1 be cubic SrTiO₃ and medium 2 vacuum, with $\varepsilon_2=1$ and no free charge on the face. Cubic symmetry makes the permittivity tensor a multiple of the identity, as premise 4 requires. The compiled static dielectric constant at room temperature is $\varepsilon_1=$ 310 (Hong 2013).

Just inside the crystal, let the field have strength 100 V/cm and point toward the vacuum at $\theta_1=$ 60° from the normal.

**Components inside.** The normal component is $E_{1n}=E_1\cos\theta_1=$ 50.0 V/cm. The tangential component is $E_1\sin\theta_1=$ 86.6 V/cm.

**Field outside.** The tangential component keeps its value. The normal component becomes $E_{2n}=\varepsilon_1E_{1n}=$ 1.55 × 10⁴ V/cm, and the total strength is $E_2=$ 1.55 × 10⁴ V/cm.

**Angle outside.** The refraction law gives
$$\theta_2=\arctan\left(\frac{\tan\theta_1}{\varepsilon_1}\right),$$
which is 0.320°. The line leaves the crystal within one degree of the normal, although it is strongly inclined inside.

**Bound charge.** The surface density is
$$\sigma_b=\varepsilon_0E_{1n}(\varepsilon_1-1),$$
or 1.37 × 10⁻⁵ C/m². Take the face to be (001), with a square surface cell of side 3.905 Å, the compiled room-temperature lattice constant (Zhang 2017). The bound charge is then 1.30 × 10⁻⁵ elementary charges per surface cell, and it is positive because the field points out of the crystal.